# Kohler's variational lower bound on the Boltzmann conductivity and carrier mobility: test program

```python
"""Kohler's lower bound for the Boltzmann conductivity.

Result under test: sigma >= <X,phi>^2 / <phi,P phi> for every trial phi,
where P is the symmetric positive semidefinite linearized collision operator,
X = q w v is the drive, w = -df0/d(energy), f = f0 + w Phi, and P Phi = X
at unit field. No magnetic field. Scatterers stay in equilibrium.
Example: electrons in a GaAs-like valley, polar optical phonons (LO) plus
ionized donors. Internally hartree atomic units; printed in engineering units.
All material parameters are rough typical values.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import block_diag
from scipy.optimize import brentq, root

rng = np.random.default_rng(7)


def quotient(drive, operator, trial):
    return (drive @ trial) ** 2 / (trial @ operator @ trial)


# ---------- general anisotropic model with Pauli blocking (kT = 1) ----------
half = 12
energy = np.tile(rng.uniform(0, 3, half), 2)
speed = rng.normal(size=half)
velocity = np.r_[speed, -speed]
charge = -1.0
f_eq = 1 / (np.exp(energy - 1.0) + 1)
w_eq = f_eq * (1 - f_eq)


def random_rates():
    s = rng.uniform(0.1, 1, (2 * half, 2 * half))
    return (s + s.T) * np.exp((energy[:, None] - energy[None, :]) / 2)


def linear_operator(rates):
    pair = f_eq[:, None] * (1 - f_eq)[None, :] * rates
    return np.diag(pair.sum(axis=1)) - pair


rates_1, rates_2 = random_rates(), random_rates()
rates = rates_1 + rates_2
P = linear_operator(rates)
X = charge * w_eq * velocity
assert np.allclose(P, P.T, atol=1e-12)
spectrum = np.linalg.eigvalsh(P)
assert abs(spectrum[0]) < 1e-11 and spectrum[1] > 1e-4


def solve_singular(operator, drive):
    return np.linalg.lstsq(operator, drive, rcond=1e-11)[0]


Phi = solve_singular(P, X)
sigma = X @ Phi


def nonlinear_current(field):
    def balance(f):
        change = (1 - f) * (rates.T @ f) - f * (rates @ (1 - f))
        change = change + field * X
        change[0] = np.sum(f - f_eq)  # fixes the conserved particle number
        return change
    answer = root(balance, f_eq, tol=1e-13)
    assert np.max(np.abs(balance(answer.x))) < 1e-10
    return charge * velocity @ answer.x


field = 1e-3
sigma_nonlinear = (nonlinear_current(field) - nonlinear_current(-field)) / (2 * field)
assert abs(sigma_nonlinear / sigma - 1) < 1e-4

best_ratio = 0.0
for _ in range(5000):
    trial = rng.normal(size=2 * half)
    value = quotient(X, P, trial)
    best_ratio = max(best_ratio, value / sigma_nonlinear)
    difference = trial - Phi
    square_form = sigma - difference @ P @ difference
    assert np.isclose(2 * X @ trial - trial @ P @ trial, square_form, atol=1e-9)
assert best_ratio < 1
noise = rng.normal(size=2 * half) * np.mean(np.abs(Phi))
deficits = [1 - quotient(X, P, Phi + d * noise) / sigma for d in (0.01, 0.005)]
error_ratio = deficits[0] / deficits[1]
assert abs(error_ratio - 4) < 0.2
parts = [X @ solve_singular(linear_operator(r), X) for r in (rates_1, rates_2)]
assert 1 / sigma >= (1 / parts[0] + 1 / parts[1]) * (1 - 1e-10)

# ---------- ring models: where the bound or a shortcut fails ----------
points = 72
angle = 2 * np.pi * np.arange(points) / points
ring_drive = np.cos(angle)


def ring_operator(backscatter):
    kernel = (1 - backscatter * np.cos(angle[:, None] - angle)) / points
    return np.diag(kernel.sum(axis=1)) - kernel, kernel.sum(axis=1)


ring, _ = ring_operator(0.0)
identity = np.eye(points)
rotation = (np.roll(identity, 1, axis=1) - np.roll(identity, -1, axis=1))
rotation = rotation / (2 * (angle[1] - angle[0]))
magnetic = ring + 1.0 * rotation  # cyclotron frequency times lifetime = 1
sigma_magnetic = ring_drive @ solve_singular(magnetic, ring_drive)
magnetic_ratio = quotient(ring_drive, magnetic, ring_drive) / sigma_magnetic
assert magnetic_ratio > 1.5
back, out_rate = ring_operator(0.8)
sigma_back = ring_drive @ solve_singular(back, ring_drive)
back_ratio = ring_drive @ (ring_drive / out_rate) / sigma_back
assert back_ratio > 1.2
assert quotient(ring_drive, back, ring_drive / out_rate) <= sigma_back * (1 + 1e-10)

# ---------- GaAs-like channel: parameters and units ----------
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0]
time_ps = const.physical_constants["atomic unit of time"][0] * 1e12
mobility_unit = bohr**2 * const.e / const.hbar * 1e4
temperature_k = 300.0
T = const.k * temperature_k / const.e / hartree_ev
mass = 0.067
omega_mev = 36.0
omega = omega_mev / 1000 / hartree_ev
eps_inf, eps_static = 10.9, 12.9
density_cm3 = 1e17
density = density_cm3 * (bohr * 100) ** 3
nonparabolicity_ev = 0.6
deformation_ev, elastic_pa = 7.0, 1.4e11
valley_gap_ev, valley_mass = 0.29, 0.56
phonons = 1 / np.expm1(omega / T)
lo_strength = 2 * np.pi * omega * (1 / eps_inf - 1 / eps_static)
nodes, node_weights = np.polynomial.legendre.leggauss(32)
nodes, node_weights = (nodes + 1) / 2, node_weights / 2


def angle_averages(ka, kb, kernel, floor):
    """Averages of kernel(q^2) and kernel(q^2)*cos over the angle of ka, kb."""
    low = np.log((ka - kb) ** 2 + floor)
    span = np.log((ka + kb) ** 2 + floor) - low
    s = low[..., None] + span[..., None] * nodes
    q2 = np.exp(s) - floor
    product = (ka * kb)[..., None]
    cosine = ((ka**2 + kb**2)[..., None] - q2) / (2 * product)
    part = kernel(q2) * np.exp(s) * node_weights * span[..., None] / (4 * product)
    return part.sum(axis=-1), (part * cosine).sum(axis=-1)


def transport(lo=True, donors=True, acoustic=False, screen_lo=False,
              alpha=0.0, offsets=24, levels=20):
    """Solve the Boltzmann equation on energy ladders spaced by omega."""
    u, wu = np.polynomial.legendre.leggauss(offsets)
    u, wu = (u + 1) / 2, wu / 2
    eps = omega * (u[:, None] ** 2 + np.arange(levels))
    weight = (2 * omega * u * wu)[:, None]
    k = np.sqrt(2 * mass * eps * (1 + alpha * eps))
    local_mass = mass * (1 + 2 * alpha * eps)
    v = k / local_mass
    dos = local_mass * k / (2 * np.pi**2)  # per spin and volume

    def occupation(level):
        return 1 / (np.exp((eps - level) / T) + 1)

    level = brentq(lambda c: (2 * weight * dos * occupation(c)).sum() / density - 1,
                   -15 * T, 15 * T, xtol=1e-15)
    f = occupation(level)
    w = f * (1 - f) / T
    qs2 = 4 * np.pi / eps_static * (2 * weight * dos * w).sum()
    shell = 2 * weight * dos / 3
    drive = shell * w * v
    out = np.zeros_like(eps)
    momentum = np.zeros_like(eps)
    back_in = np.zeros((offsets, levels, levels))
    diagonal = np.arange(levels)
    if lo:
        screen = qs2 if screen_lo else 0.0
        a0, a1 = angle_averages(k[:, :-1], k[:, 1:],
                                lambda q2: q2 / (q2 + screen) ** 2, screen)
        up = f[:, :-1] * (1 - f[:, 1:]) * phonons
        down = f[:, 1:] * (1 - f[:, :-1]) * (phonons + 1)
        assert np.allclose(up / down, 1, rtol=1e-9)
        pair = 2 * np.pi * lo_strength * up / T * shell[:, :-1] * dos[:, 1:]
        for side in (slice(None, -1), slice(1, None)):
            out[:, side] += pair * a0
            momentum[:, side] += pair * (a0 - a1)
        back_in[:, diagonal[:-1], diagonal[1:]] = pair * a1
        back_in[:, diagonal[1:], diagonal[:-1]] = pair * a1
    if donors:
        a0, a1 = angle_averages(k, k, lambda q2: 1 / (q2 + qs2) ** 2, qs2)
        factor = 2 * np.pi * density * (4 * np.pi / eps_static) ** 2 * dos * shell * w
        out += factor * a0
        momentum += factor * (a0 - a1)
        back_in[:, diagonal, diagonal] += factor * a1
    if acoustic:
        stiffness = elastic_pa * bohr**3 / (hartree_ev * const.e)
        coupling = (deformation_ev / hartree_ev) ** 2 * T / stiffness
        part = 2 * np.pi * coupling * dos * shell * w
        out += part
        momentum += part
    operator = -back_in
    operator[:, diagonal, diagonal] += out
    scale = 1 / np.sqrt(operator[:, diagonal, diagonal])
    scaled = operator * scale[:, :, None] * scale[:, None, :]
    g = scale * np.linalg.solve(scaled, (scale * drive)[..., None])[..., 0]
    return SimpleNamespace(eps=eps, k=k, v=v, f=f, w=w, shell=shell, level=level,
                           qs2=qs2, drive=drive, operator=operator, out=out,
                           momentum=momentum, g=g,
                           mobility=(drive * g).sum() / density)


def quadratic(model, g, h):
    return np.einsum("ai,aij,aj->", g, model.operator, h)


def bound(model, g):
    return (model.drive * g).sum() ** 2 / quadratic(model, g, g) / density


def ritz_bound(model, basis):
    """Best value of the functional in the span of the basis functions."""
    basis = np.array(basis)
    applied = np.einsum("aij,baj->bai", model.operator, basis)
    count = len(basis)
    matrix = applied.reshape(count, -1) @ basis.reshape(count, -1).T
    rhs = basis.reshape(count, -1) @ model.drive.ravel()
    scale = 1 / np.sqrt(np.diag(matrix))
    rhs = rhs * scale
    return rhs @ np.linalg.solve(matrix * np.outer(scale, scale), rhs) / density


def polynomials(model, size):
    return [model.k * (model.eps / T) ** j for j in range(size)]


full = transport()
lo_only = transport(donors=False)
donor_only = transport(lo=False)
fine = transport(offsets=48, levels=26)
assert abs(fine.mobility / full.mobility - 1) < 1e-5
# separate ladders must join into one continuous function of energy
lifetime_fine = fine.g / fine.v
joint = lifetime_fine[-1, :4] / lifetime_fine[0, 1:5]
assert np.max(np.abs(joint - 1)) < 0.01


# ---------- independent quadrature of density, rates and matrix elements ----------
def dos_of(e):
    return mass * np.sqrt(2 * mass * e) / (2 * np.pi**2)


def fermi(e):
    return 1 / (np.exp((e - full.level) / T) + 1)


def integrate(function):
    """Energy integral from 0 to 28 kT, with energy = T*x^2."""
    return quad(lambda x: function(T * x * x) * 2 * T * x, 0, np.sqrt(28),
                epsabs=0, epsrel=1e-10, limit=200)[0]


assert abs(integrate(lambda e: 2 * dos_of(e) * fermi(e)) / density - 1) < 1e-6
assert abs((full.drive * full.k).sum() / density - 1) < 1e-6


def donor_rate(e):
    """Closed-form momentum relaxation rate for screened donors."""
    k2 = 2 * mass * e
    b = 4 * k2 / full.qs2
    angular = (np.log1p(b) - b / (1 + b)) / (8 * k2**2)
    return 2 * np.pi * density * (4 * np.pi / eps_static) ** 2 * dos_of(e) * angular


def weight_of(e):
    return fermi(e) * (1 - fermi(e)) / T


# start slightly above zero energy: the closed form cancels there
tiny = 1e-3
donor_mobility = quad(lambda x: 2 * T * x * 2 / 3 * dos_of(T * x * x)
                      * weight_of(T * x * x) * 2 * T * x * x / mass
                      / donor_rate(T * x * x), tiny, np.sqrt(28),
                      epsabs=0, epsrel=1e-9, limit=200)[0] / density
assert abs(donor_mobility / donor_only.mobility - 1) < 1e-4
loss_lo = 4 * np.pi * lo_strength * phonons / (3 * T) * integrate(
    lambda e: dos_of(e) * dos_of(e + omega) * fermi(e) * (1 - fermi(e + omega)))
loss_donor = quad(lambda x: 2 * T * x * 2 / 3 * dos_of(T * x * x)
                  * weight_of(T * x * x) * 2 * mass * T * x * x
                  * donor_rate(T * x * x), tiny, np.sqrt(28),
                  epsabs=0, epsrel=1e-9, limit=200)[0]
gamma_lo, gamma_donor = loss_lo / (density * mass), loss_donor / (density * mass)
drift_bound = 1 / (mass * (gamma_lo + gamma_donor))
assert abs(drift_bound / bound(full, full.k) - 1) < 1e-4

# pair form -(1/2) sum P (phi-phi')^2 by brute quadrature, trial k_x/(1+e/omega)
x, wx = np.polynomial.legendre.leggauss(200)
x, wx = (x + 1) / 2 * np.sqrt(28), wx / 2 * np.sqrt(28)
cosine, wc = np.polynomial.legendre.leggauss(500)
e_low = (T * x**2)[:, None]
e_high = e_low + omega
k_low, k_high = np.sqrt(2 * mass * e_low), np.sqrt(2 * mass * e_high)
g_low, g_high = k_low / (1 + e_low / omega), k_high / (1 + e_high / omega)
q2 = k_low**2 + k_high**2 - 2 * k_low * k_high * cosine
jump = (g_low**2 + g_high**2 - 2 * g_low * g_high * cosine) / 3
radial = dos_of(e_low) * dos_of(e_high) * fermi(e_low) * (1 - fermi(e_high))
radial = radial * phonons / T * (2 * T * x * wx)[:, None]
brute = 2 * (radial * 2 * np.pi * lo_strength * jump / q2 * wc / 2).sum()
shaped = lo_only.k / (1 + lo_only.eps / omega)
assert abs(brute / quadratic(lo_only, shaped, shaped) - 1) < 1e-6

# ---------- trials, Ritz bases, relaxation-time currents ----------
trial_out = full.drive / full.out
trial_momentum = full.drive / full.momentum
current_out = (full.drive * trial_out).sum() / density
current_momentum = (full.drive * trial_momentum).sum() / density
bound_out, bound_momentum = bound(full, trial_out), bound(full, trial_momentum)
for value in (drift_bound, bound_out, bound_momentum):
    assert value < full.mobility
assert current_out < bound_out  # forward scattering: in-scattering adds current
ritz = [ritz_bound(full, polynomials(full, size)) for size in range(1, 7)]
assert np.all(np.diff(ritz) > -1e-8 * full.mobility)
assert ritz[-1] < full.mobility
share_lo = ritz_bound(lo_only, polynomials(lo_only, 6)) / lo_only.mobility
share_donor = ritz_bound(donor_only, polynomials(donor_only, 6)) / donor_only.mobility
assert max(share_lo, share_donor) < 1 + 1e-8

# separate polynomials in each energy interval of width omega; the variable is
# the square root of the distance from the interval's lower edge
root_distance = np.sqrt(full.eps[:, 0] / omega)
piecewise = []
for interval in range(full.eps.shape[1]):
    for degree in range(8):
        shape = np.polynomial.legendre.Legendre.basis(degree)(2 * root_distance - 1)
        function = np.zeros_like(full.k)
        function[:, interval] = full.k[:, interval] * shape
        piecewise.append(function)
share_piecewise = ritz_bound(full, piecewise) / full.mobility
assert 0.999 < share_piecewise < 1 + 1e-8

matthiessen = 1 / (1 / lo_only.mobility + 1 / donor_only.mobility)
assert matthiessen > full.mobility

# model electron-electron operator: positive, leaves the total momentum alone
metric, k_flat = (full.shell * full.w).ravel(), full.k.ravel()
mk = metric * k_flat
collide = np.diag(metric) - np.outer(mk, mk) / (mk @ k_flat)
blocks = block_diag(*full.operator)
with_ee = []
for strength in (0.0, 0.1, 1.0, 10.0, 1000.0):
    total = blocks + strength / (mass * full.mobility) * collide
    scale = 1 / np.sqrt(np.diag(total))
    answer = scale * np.linalg.solve(total * np.outer(scale, scale),
                                     scale * full.drive.ravel())
    with_ee.append(full.drive.ravel() @ answer / density)
drift_on_grid = bound(full, full.k)
assert np.all(np.diff(with_ee) < 0) and with_ee[-1] > drift_on_grid * (1 - 1e-8)
assert abs(with_ee[-1] / drift_on_grid - 1) < 0.01

# ---------- sizes of neglected effects ----------
bent = transport(alpha=nonparabolicity_ev * hartree_ev)
with_acoustic = transport(acoustic=True)
with_screening = transport(screen_lo=True)
satellite = 2 * (valley_mass * T / (2 * np.pi)) ** 1.5 * np.exp(
    (full.level - valley_gap_ev / hartree_ev) / T) / density
plasmon = np.sqrt(4 * np.pi * density / (eps_inf * mass))
thermal_speed = np.sqrt(3 * T / mass)
speed_cm = thermal_speed * bohr / (time_ps * 1e-12) * 100
lifetime = mass * full.mobility
field_limit = 0.1 * speed_cm / (full.mobility * mobility_unit) / 1000


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def show_mobility(label, value):
    print(f"{label}: {value * mobility_unit:.1f} cm2/Vs")


show("Random model, nonlinear/linear conductivity", sigma_nonlinear / sigma, digits=8)
show("Random model, best of 5000 trials / exact", best_ratio)
show("Deficit ratio when trial error is halved", error_ratio)
show("Magnetic ring, quotient / true sigma_xx", magnetic_ratio)
show("Backscattering ring, out-rate current / exact", back_ratio)
show("Temperature", temperature_k, "K")
show("Thermal energy", T * hartree_ev * 1000, "meV")
show("Effective mass", mass, "electron masses")
show("LO phonon energy", omega_mev, "meV")
show("High-frequency dielectric constant", eps_inf)
show("Static dielectric constant", eps_static)
show("Electron and donor density", density_cm3, "cm^-3")
show("Phonon occupation", phonons)
show("Chemical potential from band edge", full.level * hartree_ev * 1000, "meV")
show("Screening length", bohr * 1e9 / np.sqrt(full.qs2), "nm")
show("Drifted-trial loss rate, LO", gamma_lo / time_ps, "1/ps")
show("Drifted-trial loss rate, donors", gamma_donor / time_ps, "1/ps")
show_mobility("Bound, drifted trial", drift_bound)
show_mobility("Current, out-rate approximation", current_out)
show_mobility("Bound, out-rate trial", bound_out)
show_mobility("Current, momentum-rate approximation", current_momentum)
show_mobility("Bound, momentum-rate trial", bound_momentum)
for size in (2, 3, 4, 6):
    show_mobility(f"Bound, {size} polynomial functions", ritz[size - 1])
show_mobility("Converged ladder mobility", full.mobility)
show("Drifted bound / converged", drift_bound / full.mobility)
show("Out-rate trial bound / converged", bound_out / full.mobility)
show("Momentum-rate trial bound / converged", bound_momentum / full.mobility)
show("Six-polynomial bound / converged", ritz[-1] / full.mobility)
show("Six-polynomial bound / converged, LO only", share_lo)
show("Six-polynomial bound / converged, donors only", share_donor)
show("Piecewise-basis bound / converged", share_piecewise, digits=8)
order = np.argsort(fine.eps.ravel())
for multiple in (0.1, 1.0, 1.5):
    local = np.interp(multiple * omega, fine.eps.ravel()[order],
                      lifetime_fine.ravel()[order])
    show(f"Solved lifetime at {multiple} phonon energies", local * time_ps, "ps", 4)
show_mobility("Mobility, LO phonons only", lo_only.mobility)
show_mobility("Mobility, donors only", donor_only.mobility)
show_mobility("Matthiessen estimate", matthiessen)
show("Matthiessen excess", 100 * (matthiessen / full.mobility - 1), "%")
show_mobility("Model e-e rate equal to 1/lifetime", with_ee[2])
show_mobility("Model e-e rate 1000 times larger", with_ee[-1])
show("Nonparabolicity parameter", nonparabolicity_ev, "1/eV")
show_mobility("With nonparabolic band, no overlap factor", bent.mobility)
show("Acoustic deformation potential", deformation_ev, "eV")
show("Longitudinal elastic constant", elastic_pa / 1e9, "GPa")
show_mobility("With acoustic phonons", with_acoustic.mobility)
show_mobility("With static screening of LO coupling", with_screening.mobility)
show("L-valley separation", valley_gap_ev, "eV")
show("L-valley total density-of-states mass", valley_mass, "electron masses")
show("L-valley electrons / all electrons", satellite, digits=3)
show("Plasmon energy", plasmon * hartree_ev * 1000, "meV", 4)
show("Born parameter at thermal speed", 1 / (eps_static * thermal_speed), digits=3)
show("Mobility lifetime", lifetime * time_ps, "ps", 4)
show("hbar / (mobility lifetime * thermal energy), not the level width", 1 / (lifetime * T), digits=3)
show("Thermal speed", speed_cm, "cm/s", 4)
show("Field for drift at 10% of thermal speed", field_limit, "kV/cm", 3)
print("success")
```

Printed output:

```
Random model, nonlinear/linear conductivity: 1
Random model, best of 5000 trials / exact: 0.44318
Deficit ratio when trial error is halved: 3.9889
Magnetic ring, quotient / true sigma_xx: 1.9975
Backscattering ring, out-rate current / exact: 1.4
Temperature: 300 K
Thermal energy: 25.852 meV
Effective mass: 0.067 electron masses
LO phonon energy: 36 meV
High-frequency dielectric constant: 10.9
Static dielectric constant: 12.9
Electron and donor density: 1e+17 cm^-3
Phonon occupation: 0.33057
Chemical potential from band edge: -35.925 meV
Screening length: 14.113 nm
Drifted-trial loss rate, LO: 3.372 1/ps
Drifted-trial loss rate, donors: 1.6456 1/ps
Bound, drifted trial: 5231.9 cm2/Vs
Current, out-rate approximation: 1309.6 cm2/Vs
Bound, out-rate trial: 5358.1 cm2/Vs
Current, momentum-rate approximation: 5762.0 cm2/Vs
Bound, momentum-rate trial: 5439.6 cm2/Vs
Bound, 2 polynomial functions: 5263.1 cm2/Vs
Bound, 3 polynomial functions: 5268.0 cm2/Vs
Bound, 4 polynomial functions: 5270.3 cm2/Vs
Bound, 6 polynomial functions: 5311.8 cm2/Vs
Converged ladder mobility: 5497.9 cm2/Vs
Drifted bound / converged: 0.95162
Out-rate trial bound / converged: 0.97457
Momentum-rate trial bound / converged: 0.9894
Six-polynomial bound / converged: 0.96615
Six-polynomial bound / converged, LO only: 0.95639
Six-polynomial bound / converged, donors only: 1
Piecewise-basis bound / converged: 0.99999999
Solved lifetime at 0.1 phonon energies: 0.06039 ps
Solved lifetime at 1.0 phonon energies: 0.3153 ps
Solved lifetime at 1.5 phonon energies: 0.1792 ps
Mobility, LO phonons only: 9366.6 cm2/Vs
Mobility, donors only: 30359.6 cm2/Vs
Matthiessen estimate: 7158.2 cm2/Vs
Matthiessen excess: 30.199 %
Model e-e rate equal to 1/lifetime: 5395.2 cm2/Vs
Model e-e rate 1000 times larger: 5232.4 cm2/Vs
Nonparabolicity parameter: 0.6 1/eV
With nonparabolic band, no overlap factor: 4919.6 cm2/Vs
Acoustic deformation potential: 7 eV
Longitudinal elastic constant: 140 GPa
With acoustic phonons: 5264.0 cm2/Vs
With static screening of LO coupling: 5827.4 cm2/Vs
L-valley separation: 0.29 eV
L-valley total density-of-states mass: 0.56 electron masses
L-valley electrons / all electrons: 0.000352
Plasmon energy: 13.74 meV
Born parameter at thermal speed: 0.376
Mobility lifetime: 0.2094 ps
hbar / (mobility lifetime * thermal energy), not the level width: 0.122
Thermal speed: 4.512e+07 cm/s
Field for drift at 10% of thermal speed: 0.821 kV/cm
success
```
